# Why DFT+U on d and f shells needs occupancies beyond L = 2: verification in Python

```python
"""
Result under test: a d (f) occupancy matrix has tensor ranks L up to 4 (6).
DFT+U acts on all ranks with strength U, so cutting at L = 2 removes the
+U part of the cubic t2g-eg splitting. If L = 4 is instead reset to its latest
output, the solution is kept, but near it an L = 4 error that keeps cubic
symmetry shrinks only by the factor lambda per cycle; errors that mix t2g with
eg orbitals can decay more slowly.
Symbols: n occupancy matrix (one spin), U effective interaction, C charge
stiffness, GAMMA level half-width, DELTA bare cubic splitting, N0 reference
charge; chi_t, chi_e level responses -dn/d(energy). Energies in eV.
"""
import numpy as np
from math import factorial, pi, sqrt
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import lpmv
from sympy.physics.wigner import wigner_3j

HARTREE = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(4)

# ---------- angular grid and real spherical harmonics ----------
z_nodes, z_weights = np.polynomial.legendre.leggauss(14)
phi_nodes = 2 * pi * np.arange(28) / 28
Z, PHI = [a.ravel() for a in np.meshgrid(z_nodes, phi_nodes, indexing="ij")]
WEIGHT = np.repeat(z_weights, 28) * 2 * pi / 28
X = np.sqrt(1 - Z**2) * np.cos(PHI)
Y = np.sqrt(1 - Z**2) * np.sin(PHI)


def real_harmonics(l):
    rows = []
    for m in range(-l, l + 1):
        a = abs(m)
        norm = sqrt((2*l + 1) / (4*pi) * factorial(l - a) / factorial(l + a))
        base = norm * lpmv(a, l, Z)
        if m == 0:
            rows.append(base)
        else:
            angle = np.cos(a * PHI) if m > 0 else np.sin(a * PHI)
            rows.append(sqrt(2) * (-1)**a * base * angle)
    return np.array(rows)


def gaunt(l, L):
    s = real_harmonics(l)
    return np.einsum("ap,bp,Mp,p->Mab", s, s, real_harmonics(L), WEIGHT,
                     optimize=True)


def rank_projectors(l):
    """Projectors on rank L from the double commutator with angular momentum."""
    d = 2 * l + 1
    m = np.arange(-l, l + 1)
    raising = np.zeros((d, d), complex)
    for i in range(d - 1):
        raising[i + 1, i] = sqrt(l * (l + 1) - m[i] * (m[i] + 1))
    lowering = raising.conj().T
    momenta = [(raising + lowering) / 2, (raising - lowering) / 2j,
               np.diag(m).astype(complex)]
    to_real = np.zeros((d, d), complex)
    to_real[l, l] = 1
    for a in range(1, l + 1):
        to_real[l + a, l + a] = (-1)**a / sqrt(2)
        to_real[l + a, l - a] = 1 / sqrt(2)
        to_real[l - a, l + a] = (-1)**a / (sqrt(2) * 1j)
        to_real[l - a, l - a] = -1 / (sqrt(2) * 1j)
    casimir = np.zeros((d * d, d * d), complex)
    for op in momenta:
        op = to_real.conj() @ op @ to_real.T
        ad = np.kron(op, np.eye(d)) - np.kron(np.eye(d), op.T)
        casimir += ad @ ad
    assert np.abs(casimir.imag).max() < 1e-10
    values, vectors = np.linalg.eigh(casimir.real)
    projectors = {}
    for L in range(2 * l + 1):
        pick = np.abs(values - L * (L + 1)) < 1e-8
        assert pick.sum() == 2 * L + 1
        projectors[L] = vectors[:, pick] @ vectors[:, pick].T
    assert np.allclose(sum(projectors.values()), np.eye(d * d), atol=1e-10)
    return projectors


def part(matrix, projector):
    return (projector @ matrix.ravel()).reshape(matrix.shape)


PROJ = {2: rank_projectors(2), 3: rank_projectors(3)}
GAUNT = {(l, L): gaunt(l, L) for l in (2, 3) for L in range(0, 2*l + 1, 2)}

# charge multipoles (quadrature) against commutator ranks (algebra)
for l in (2, 3):
    a = rng.normal(size=(2*l + 1, 2*l + 1))
    sym = a + a.T
    for L in range(2 * l + 1):
        if L % 2:
            assert np.abs(part(sym, PROJ[l][L])).max() < 1e-10
        else:
            g = GAUNT[l, L]
            multipole = sum(q * np.sum(q * sym) / np.sum(q * q) for q in g)
            assert np.allclose(multipole, part(sym, PROJ[l][L]), atol=1e-9)

LOW = PROJ[2][0] + PROJ[2][1] + PROJ[2][2]
EYE = np.eye(5)
T2G, EG = [0, 1, 3], [2, 4]          # xy, yz, xz and z2, x2-y2


def cubic(t, e):
    values = np.empty(5)
    values[T2G], values[EG] = t, e
    return np.diag(values)


def energy_u(n, U):
    return U / 2 * np.trace(n - n @ n)


# +U potential from the energy, and energy error of a cut, for a general matrix
a = rng.normal(size=(5, 5))
n_test = 0.5 * EYE + 0.05 * (a + a.T)
b = rng.normal(size=(5, 5))
b = b + b.T
step = 1e-4
slope = (energy_u(n_test + step*b, 3.) - energy_u(n_test - step*b, 3.)) / (2*step)
assert abs(slope - np.sum(3. * (EYE / 2 - n_test) * b)) < 1e-8
lost = sum(np.sum(q * n_test)**2 / np.sum(q * q) for q in GAUNT[2, 4])
change = energy_u(part(n_test, LOW), 3.) - energy_u(n_test, 3.)
assert lost > 1e-4 and abs(change - 1.5 * lost) < 1e-10

# cubic d matrix: no L = 2, and the cut leaves only the average occupation
sample = cubic(0.9, 0.2)
assert np.abs(part(sample, PROJ[2][2])).max() < 1e-10
assert np.allclose(part(sample, LOW), np.trace(sample) / 5 * EYE, atol=1e-10)
assert abs(np.sum(part(sample, PROJ[2][4])**2) - 1.2 * 0.7**2) < 1e-10

# cubic f shell: a2u, t1u, t2u projectors from their Cartesian forms
f_harm = real_harmonics(3)


def f_projector(functions):
    total = np.zeros((7, 7))
    for func in functions:
        c = f_harm @ (WEIGHT * func)
        assert abs(c @ c - np.sum(WEIGHT * func**2)) < 1e-10
        total += np.outer(c, c) / (c @ c)
    return total


a2u = f_projector([X * Y * Z])
t1u = f_projector([v * (5 * v**2 - 3) for v in (X, Y, Z)])
t2u = f_projector([X*(Y**2 - Z**2), Y*(Z**2 - X**2), Z*(X**2 - Y**2)])
assert np.allclose(a2u + t1u + t2u, np.eye(7), atol=1e-10)
for irrep in (a2u, t1u, t2u):
    assert np.abs(part(irrep, PROJ[3][2])).max() < 1e-10
f_weight = {L: np.sum(part(a2u, PROJ[3][L])**2) for L in (0, 2, 4, 6)}
assert abs(sum(f_weight.values()) - 1) < 1e-10
assert f_weight[4] > 0.1 and f_weight[6] > 0.1

# bare Hartree response of the d shell to an L = 4 change
slater = {0: 20.0, 2: 8.0, 4: 5.0}
tensor4 = cubic(2, -3) / sqrt(30)
hartree = sum(4*pi/(2*L + 1) * slater[L] * q * np.sum(q * tensor4)
              for L in slater for q in GAUNT[2, L])
hartree4 = np.sum(hartree * tensor4)
three_j = float(wigner_3j(2, 4, 2, 0, 0, 0))
assert np.allclose(hartree, hartree4 * tensor4, atol=1e-9)
assert abs(hartree4 - 25 * three_j**2 / 9 * slater[4]) < 1e-9
assert abs(hartree4 - 10 / 63 * slater[4]) < 1e-9

# ---------- self-consistent cubic d model ----------
DELTA, GAMMA, C, N0, TOL = 0.1, 1.0, 2.0, 2.5, 1e-9
CRYSTAL = cubic(-0.4 * DELTA, 0.6 * DELTA)


def hamiltonian(n, U):
    return CRYSTAL + C * (np.trace(n) - N0) * EYE + U * (EYE / 2 - n)


def occupy(h):
    e, v = np.linalg.eigh(h)
    return (v * (0.5 - np.arctan(e / GAMMA) / pi)) @ v.T


def output(n, U):
    return occupy(hamiltonian(n, U))


def anderson(U, visible, beta=0.3, depth=2, limit=400):
    """Mix visible ranks; reset all other ranks to the latest output."""
    n = 0.4 * EYE
    xs, fs = [], []
    for cycle in range(1, limit + 1):
        new = output(n, U)
        residual = np.linalg.norm(new - n)
        if residual < TOL:
            return new, cycle, residual
        xs.append(visible @ n.ravel())
        fs.append(visible @ (new - n).ravel())
        xs, fs = xs[-depth - 1:], fs[-depth - 1:]
        mixed = xs[-1] + beta * fs[-1]
        if len(xs) > 1:
            dx, df = np.diff(xs, axis=0).T, np.diff(fs, axis=0).T
            c = np.linalg.lstsq(df, fs[-1], rcond=1e-12)[0]
            mixed = mixed - (dx + beta * df) @ c
        hidden = new.ravel() - visible @ new.ravel()
        n = (mixed + hidden).reshape(5, 5)
        n = (n + n.T) / 2
    return n, limit, residual


def consistent_charge(hidden, U):
    def mismatch(a):
        return np.trace(output(a * EYE + hidden, U)) / 5 - a
    return brentq(mismatch, 0, 1, xtol=1e-14) * EYE + hidden


def ideal_visible(U):
    """Visible charge solved fully in each cycle; L = 4 reset to output."""
    hidden, changes = np.zeros((5, 5)), []
    for cycle in range(1, 1001):
        n = consistent_charge(hidden, U)
        new = output(n, U)
        assert np.abs(part(new, PROJ[2][2])).max() < 1e-10
        changes.append(np.linalg.norm(new - n))
        if changes[-1] < TOL:
            return new, cycle, changes[-3] / changes[-4]
        hidden = part(new, PROJ[2][4])
    raise AssertionError("visible-charge iteration did not converge")


def levels(h):
    return h[0, 0], h[2, 2]


def predicted_factor(n, U):
    ct, ce = [GAMMA / pi / (e**2 + GAMMA**2) for e in levels(hamiltonian(n, U))]
    ss, qq = (3*ct + 2*ce) / 5, (2*ct + 3*ce) / 5
    sq, k = sqrt(6) * (ct - ce) / 5, 5 * C - U
    return U * (qq - k * sq**2 / (1 + k * ss)), ct, ce, k * ss


results = {}
for U in (1.0, 2.0, 3.0):
    full, count_full, res_full = anderson(U, np.eye(25))
    cut, count_cut, res_cut = anderson(U, LOW)
    ideal, count_ideal, measured = ideal_visible(U)
    factor, ct, ce, charge_gain = predicted_factor(full, U)
    assert res_full < TOL
    assert np.allclose(full, ideal, atol=1e-7)
    if res_cut < TOL:
        assert np.allclose(full, cut, atol=1e-7)
    assert abs(measured - factor) < 2e-3
    results[U] = (count_full, count_cut, res_cut, count_ideal, measured, factor)
assert results[1.0][3] < results[2.0][3] < results[3.0][3]
assert results[3.0][0] < results[3.0][3] / 2
assert results[3.0][0] < results[3.0][1]

U = 3.0
assert U < pi * GAMMA
# without any mixing the charge overshoots and never settles
n = 0.4 * EYE
for _ in range(300):
    previous, n = n, output(n, U)
unmixed_residual = np.linalg.norm(n - previous)
assert charge_gain > 1 and unmixed_residual > 1e-2

# occupation formula against integration of the broadened level
h_full = hamiltonian(full, U)
for level, occupation in zip(levels(h_full), levels(full)):
    area = quad(lambda w: GAMMA / pi / ((w - level)**2 + GAMMA**2), -np.inf, 0)[0]
    assert abs(area - occupation) < 1e-7

# fixed-density restart from complete and from truncated storage
stored = part(full, LOW)
h_stored = hamiltonian(stored, U)
n_stored = occupy(h_stored)
complete = part(full, LOW + PROJ[2][4])
assert np.allclose(output(complete, U), full, atol=1e-7)
split_full = levels(h_full)[1] - levels(h_full)[0]
split_stored = levels(h_stored)[1] - levels(h_stored)[0]
difference = full[0, 0] - full[2, 2]
assert abs(split_stored - DELTA) < 1e-9
assert abs(split_full - split_stored - U * difference) < 1e-9
energy_error = energy_u(stored, U) - energy_u(full, U)
assert abs(energy_error - U / 2 * 1.2 * difference**2) < 1e-9

# L = 4 dropped in every cycle: a different self-consistent solution
dropped = consistent_charge(np.zeros((5, 5)), U)
n_dropped = output(dropped, U)
assert np.linalg.norm(part(n_dropped, LOW) - dropped) < 1e-9
assert np.linalg.norm(n_dropped - full) > 0.05

print(f"Bare cubic splitting: {DELTA:.3f} eV")
print(f"Level half-width: {GAMMA:.3f} eV; charge stiffness: {C:.3f} eV")
print(f"Reference charge: {N0:.2f} electrons; start: 0.40 per orbital")
print(f"Convergence threshold on occupancy residual: {TOL:.0e}")
for u, r in results.items():
    print(f"U = {u:.1f} eV: cycles, all ranks mixed: {r[0]}")
    print(f"  cycles, mixed to L=2: {r[1]} (last residual {r[2]:.1e})")
    print(f"  cycles, ideal visible charge: {r[3]}")
    print(f"  cubic L=4 error factor: measured {r[4]:.4f}, formula {r[5]:.4f}")
print("The following lines are for U = 3 eV")
print(f"chi_t, chi_e: {ct:.4f}, {ce:.4f} per eV")
print(f"Charge overshoot k*chi_ss: {charge_gain:.3f}")
print(f"Residual after 300 unmixed cycles: {unmixed_residual:.3f}")
print(f"Converged n_t, n_e: {full[0,0]:.4f}, {full[2,2]:.4f}")
print(f"Converged charge: {np.trace(full):.4f} electrons")
print(f"Converged t2g, eg levels: {levels(h_full)[0]:.4f}, "
      f"{levels(h_full)[1]:.4f} eV")
print(f"Converged splitting: {split_full:.4f} eV = "
      f"{split_full/HARTREE:.5f} hartree")
print(f"+U part of splitting: {U*difference:.4f} eV")
print(f"Occupation kept by L<=2 storage: {stored[0,0]:.4f} per orbital")
print(f"Splitting from L<=2 storage: {split_stored:.4f} eV = "
      f"{split_stored/HARTREE:.5f} hartree")
print(f"n_t, n_e from L<=2 storage: {n_stored[0,0]:.4f}, {n_stored[2,2]:.4f}")
print(f"+U energy error of L<=2 storage: {energy_error:.4f} eV")
print(f"n_t, n_e with L=4 always dropped: {n_dropped[0,0]:.4f}, "
      f"{n_dropped[2,2]:.4f}")
print(f"Slater integral F4 chosen: {slater[4]:.2f} eV")
print(f"Bare Hartree response at L=4: {hartree4:.4f} eV")
for L, weight in f_weight.items():
    print(f"Filled f a2u orbital, squared-norm share of L={L}: {abs(weight):.4f}")
print("success")
```

It prints:

```
Bare cubic splitting: 0.100 eV
Level half-width: 1.000 eV; charge stiffness: 2.000 eV
Reference charge: 2.50 electrons; start: 0.40 per orbital
Convergence threshold on occupancy residual: 1e-09
U = 1.0 eV: cycles, all ranks mixed: 7
  cycles, mixed to L=2: 17 (last residual 6.9e-10)
  cycles, ideal visible charge: 17
  cubic L=4 error factor: measured 0.3164, formula 0.3164
U = 2.0 eV: cycles, all ranks mixed: 8
  cycles, mixed to L=2: 39 (last residual 7.2e-10)
  cycles, ideal visible charge: 38
  cubic L=4 error factor: measured 0.6237, formula 0.6237
U = 3.0 eV: cycles, all ranks mixed: 12
  cycles, mixed to L=2: 76 (last residual 9.0e-10)
  cycles, ideal visible charge: 76
  cubic L=4 error factor: measured 0.7752, formula 0.7752
The following lines are for U = 3 eV
chi_t, chi_e: 0.2825, 0.2438 per eV
Charge overshoot k*chi_ss: 1.869
Residual after 300 unmixed cycles: 1.733
Converged n_t, n_e: 0.6089, 0.3393
Converged charge: 2.5053 electrons
Converged t2g, eg levels: -0.3562, 0.5528 eV
Converged splitting: 0.9090 eV = 0.03340 hartree
+U part of splitting: 0.8090 eV
Occupation kept by L<=2 storage: 0.5011 per orbital
Splitting from L<=2 storage: 0.1000 eV = 0.00367 hartree
n_t, n_e from L<=2 storage: 0.5104, 0.4786
+U energy error of L<=2 storage: 0.1309 eV
n_t, n_e with L=4 always dropped: 0.5127, 0.4809
Slater integral F4 chosen: 5.00 eV
Bare Hartree response at L=4: 0.7937 eV
Filled f a2u orbital, squared-norm share of L=0: 0.1429
Filled f a2u orbital, squared-norm share of L=2: 0.0000
Filled f a2u orbital, squared-norm share of L=4: 0.5455
Filled f a2u orbital, squared-norm share of L=6: 0.3117
success
```
